\section*{Keller--Dykhne duality for columnar layers}

\subsection*{Setting and conventions}

A layer contains two isotropic solids with constant conductivities. The pattern is the same at every height $z$. Both faces are insulated and the mean temperature gradient lies in the plane. Fields independent of $z$ then satisfy all the equations, so the problem is two-dimensional.

Write $\mathbf e=-\nabla T$ for the driving field and $\mathbf q$ for the heat flux. In the steady state without sources,
\begin{equation}
\mathbf q=k(\mathbf r)\,\mathbf e,\qquad \partial_xq_x+\partial_yq_y=0,\qquad \partial_xe_y-\partial_ye_x=0 .
\label{eq:local}
\end{equation}
Contact is perfect: $T$ and the normal component of $\mathbf q$ are continuous across each interface. Equivalently, the two differential equations in \eqref{eq:local} hold in the weak sense over the whole plane, interfaces included.

The pattern is periodic, and $\langle\cdot\rangle$ is the average over a unit cell. The fields are periodic and square-integrable. The effective tensor is defined by $\langle\mathbf q\rangle=\mathsf K\langle\mathbf e\rangle$.

\textbf{Averaging rule.} If $\mathbf e$ is curl-free and $\mathbf q$ is divergence-free, both periodic, then
\begin{equation}
\langle\mathbf e\cdot\mathbf q\rangle=\langle\mathbf e\rangle\cdot\langle\mathbf q\rangle .
\label{eq:hill}
\end{equation}
Reason: $\mathbf e-\langle\mathbf e\rangle$ is the gradient of a periodic function, and integration by parts moves the derivative onto $\mathbf q$.

Two consequences:
\begin{itemize}
\item The solution for a given $\langle\mathbf e\rangle$ is unique. The difference $\delta\mathbf e$ of two solutions has zero mean, so $\langle k|\delta\mathbf e|^2\rangle=0$.
\item $\mathsf K$ is symmetric and positive. For two solutions $a,b$, \eqref{eq:hill} gives $\langle\mathbf e_a\rangle\cdot\mathsf K\langle\mathbf e_b\rangle=\langle k\,\mathbf e_a\cdot\mathbf e_b\rangle$.
\end{itemize}

\textbf{Square symmetry} means that a quarter turn about some axis parallel to $z$ maps the pattern onto itself. Let
\begin{equation}
\mathsf J=\begin{pmatrix}0&-1\\1&0\end{pmatrix}
\end{equation}
be the quarter turn. Then $\mathsf K$ commutes with $\mathsf J$. A symmetric $2\times2$ matrix that does so is a multiple of the identity, $\mathsf K=k_{\rm eff}\mathsf 1$.

\subsection*{Result}

Let $k_{\rm eff}(k_1,k_2)$ belong to region 1 filled with $k_1$ and region 2 filled with $k_2$. Then
\begin{equation}
\boxed{\,k_{\rm eff}(k_1,k_2)\,k_{\rm eff}(k_2,k_1)=k_1k_2\,}
\label{eq:dual}
\end{equation}
for the same geometry with the materials exchanged. If a translation, rotation or reflection carries region 1 onto region 2, the two factors are equal and
\begin{equation}
k_{\rm eff}=\sqrt{k_1k_2}.
\label{eq:root}
\end{equation}
Below, $k_0=\sqrt{k_1k_2}$. A prime marks the layer with exchanged materials.

\subsection*{Route 1: rotate the fields}

\textbf{Step 1. Rotation exchanges the two differential laws.} For any plane field $\mathbf v$, $\mathsf J\mathbf v=(-v_y,v_x)$, so
\begin{equation}
\operatorname{curl}(\mathsf J\mathbf v)=\operatorname{div}\mathbf v,\qquad
\operatorname{div}(\mathsf J\mathbf v)=-\operatorname{curl}\mathbf v ,
\label{eq:rot}
\end{equation}
with $\operatorname{curl}\mathbf v=\partial_xv_y-\partial_yv_x$.

\textbf{Step 2. Build new fields.} Let $(\mathbf e,\mathbf q)$ solve the original problem. Define
\begin{equation}
\mathbf e'=\frac{1}{k_0}\,\mathsf J\mathbf q,\qquad \mathbf q'=k_0\,\mathsf J\mathbf e .
\end{equation}
By \eqref{eq:rot}, $\mathbf e'$ is curl-free and $\mathbf q'$ is divergence-free. This includes the interfaces: the tangential part of $\mathsf J\mathbf q$ is the normal part of $\mathbf q$, and the normal part of $\mathsf J\mathbf e$ is, up to sign, the tangential part of $\mathbf e$. Both are continuous.

\textbf{Step 3. Find the material they live in.} From $\mathbf e=\mathbf q/k$,
\begin{equation}
\mathbf q'=\frac{k_0}{k}\,\mathsf J\mathbf q=\frac{k_0^2}{k}\,\mathbf e' .
\end{equation}
The new conductivity is $k_1k_2/k$. It equals $k_2$ in region 1 and $k_1$ in region 2. The new fields therefore solve the exchanged layer.

\textbf{Step 4. Average.} With $\mathbf E=\langle\mathbf e\rangle$,
\begin{equation}
\langle\mathbf e'\rangle=\frac{1}{k_0}\,\mathsf J\mathsf K\mathbf E,\qquad
\langle\mathbf q'\rangle=k_0\,\mathsf J\mathbf E .
\end{equation}
Since $\langle\mathbf q'\rangle=\mathsf K'\langle\mathbf e'\rangle$ for every $\mathbf E$,
\begin{equation}
\mathsf K'=k_1k_2\,\mathsf J\,\mathsf K^{-1}\mathsf J^{-1}.
\label{eq:tensor}
\end{equation}
Square symmetry gives $\mathsf K=k_{\rm eff}\mathsf 1$, hence $k_{\rm eff}'=k_1k_2/k_{\rm eff}$. This is \eqref{eq:dual}.

\textbf{Check on strips.} Equation \eqref{eq:tensor} did not need square symmetry. For a diagonal tensor it reads $K'_{yy}K_{xx}=k_1k_2$. Take strips normal to $x$, with fraction $f$ of region 1. Across the strips the resistances add, and along them the conductances add:
\begin{equation}
K_{xx}=\left(\frac{f}{k_1}+\frac{1-f}{k_2}\right)^{-1},\qquad K'_{yy}=fk_2+(1-f)k_1 .
\end{equation}
Their product is $k_1k_2$.

\subsection*{Route 2: parity of a scattering series}

This route constructs no second temperature field. It expands the matrix that takes $\langle\mathbf a\rangle$ to $\langle\mathbf b\rangle$, with $\mathbf a$ and $\mathbf b$ defined in Step 1, in powers of the contrast $t$ and shows that the even powers vanish.

\textbf{Step 1. Choose symmetric variables.} Set
\begin{equation}
\mathbf a=\tfrac12(\mathbf q+k_0\mathbf e),\qquad
\mathbf b=\tfrac12(\mathbf q-k_0\mathbf e),\qquad
t=\frac{k-k_0}{k+k_0}.
\end{equation}
The local law becomes $\mathbf b=t\,\mathbf a$. With $k_0=\sqrt{k_1k_2}$,
\begin{equation}
t=\begin{cases}+\tau&\text{region 1}\\-\tau&\text{region 2}\end{cases}
\qquad \tau=\frac{\sqrt{k_1}-\sqrt{k_2}}{\sqrt{k_1}+\sqrt{k_2}},\qquad |\tau|<1 .
\label{eq:tau}
\end{equation}
Exchange of the materials leaves $k_0$ unchanged and sends $t\to-t$ everywhere.

\textbf{Step 2. Put the differential laws into one operator.} Expand the fields in plane waves with wavevectors $\mathbf g$, and let $\hat{\mathbf g}=\mathbf g/|\mathbf g|$. For $\mathbf g\neq0$ the amplitude of $\mathbf e$ is parallel to $\mathbf g$ and that of $\mathbf q$ is perpendicular to it. Let $\mathsf S$ multiply each amplitude by
\begin{equation}
\mathsf S_{\mathbf g}=2\hat{\mathbf g}\hat{\mathbf g}^{T}-\mathsf 1\quad(\mathbf g\neq0),\qquad \mathsf S_{0}=0 .
\end{equation}
On fluctuations, marked by a tilde, $\mathsf S\tilde{\mathbf e}=\tilde{\mathbf e}$ and $\mathsf S\tilde{\mathbf q}=-\tilde{\mathbf q}$. Hence $\mathsf S\tilde{\mathbf b}=-\tilde{\mathbf a}$. With $\mathbf A=\langle\mathbf a\rangle$ and $\mathbf b=t\mathbf a$,
\begin{equation}
\mathbf a=\mathbf A-\mathsf S\,t\,\mathbf a .
\label{eq:ls}
\end{equation}

\textbf{Step 3. Iterate.} $\mathsf S$ does not increase the mean-square norm, and multiplication by $t$ reduces it by the factor $|\tau|<1$. The iteration converges in mean square:
\begin{equation}
\langle\mathbf b\rangle=\sum_{n=0}^{\infty}\beta_n\mathbf A,\qquad
\beta_n\mathbf A=(-1)^n\big\langle t\,(\mathsf S\,t)^n\mathbf A\big\rangle .
\label{eq:series}
\end{equation}
Each $\beta_n$ is a real $2\times2$ matrix and contains $n+1$ factors of $t$.

\textbf{Step 4. Turn the vectors alone.} Apply $\mathsf J$ at each point without moving the pattern. It commutes with the scalar $t$. It anticommutes with the reflection $\mathsf S_{\mathbf g}$:
\begin{equation}
\mathsf S_{\mathbf g}\mathsf J=-\mathsf J\mathsf S_{\mathbf g}
\quad\Rightarrow\quad \beta_n\mathsf J=(-1)^n\,\mathsf J\beta_n .
\label{eq:anti}
\end{equation}

\textbf{Step 5. Turn vectors and positions together.} Put the origin on the fourfold axis and map $\mathbf u(\mathbf r)$ to $\mathsf J\mathbf u(\mathsf J^{-1}\mathbf r)$. This map takes curl-free fields to curl-free fields and divergence-free fields to divergence-free fields, so it commutes with $\mathsf S$. It commutes with $t$ because the pattern is fourfold. Hence
\begin{equation}
\beta_n\mathsf J=\mathsf J\beta_n .
\label{eq:comm}
\end{equation}
For odd $n$, \eqref{eq:anti} and \eqref{eq:comm} give $\mathsf J\beta_n=-\mathsf J\beta_n$, so $\beta_n=0$. The surviving terms have even $n$ and an odd number of factors $t$.

\textbf{Step 6. Exchange the materials.} From the definitions of $\mathbf a$ and $\mathbf b$,
\begin{equation}
\langle\mathbf b\rangle=B\,\mathbf A,\qquad B=\frac{k_{\rm eff}-k_0}{k_{\rm eff}+k_0}.
\label{eq:B}
\end{equation}
By Step 5, $t\to-t$ reverses the sign of $B$. Therefore
\begin{equation}
\frac{k_{\rm eff}'-k_0}{k_{\rm eff}'+k_0}=-\frac{k_{\rm eff}-k_0}{k_{\rm eff}+k_0}.
\label{eq:mobius}
\end{equation}
Cross-multiplication leaves $2k_{\rm eff}k_{\rm eff}'-2k_0^2=0$, which is \eqref{eq:dual}.

\subsection*{What each route assumes}

\textbf{Both routes:} steady conduction without sources, Fourier's law with isotropic phases, finite positive conductivities, a pattern and fields independent of $z$, periodicity, perfect contact.

\textbf{Route 1:}
\begin{itemize}
\item Two dimensions enter through \eqref{eq:rot}: one rotation turns a divergence into a curl.
\item Square symmetry enters at the last line, to reduce \eqref{eq:tensor} to a scalar law.
\item Two phases enter when $k_1k_2/k$ is read as an exchange. Steps 1 and 2 hold for any positive bounded $k(\mathbf r)$.
\end{itemize}

\textbf{Route 2:}
\begin{itemize}
\item Two dimensions enter through \eqref{eq:anti}: $\mathsf S_{\mathbf g}$ is a reflection in the plane.
\item Square symmetry enters through \eqref{eq:comm}, which makes the terms of odd $n$ vanish.
\item Two phases enter through \eqref{eq:tau}: one reference $k_0$ makes the exchange a change of sign.
\item Convergence uses $|\tau|<1$, which follows from finite positive $k_1$ and $k_2$.
\end{itemize}

\textbf{Where contact resistance enters.} Suppose $T$ jumps at an interface by an amount that varies along it. The tangential part of $\mathbf e$ is then discontinuous. In Route 1, $\mathsf J\mathbf e$ acquires interface sources. In Route 2, the amplitudes of $\mathbf e$, taken from the two solids alone, are no longer all parallel to $\mathbf g$. Both proofs lose a premise.

\subsection*{Copper through vias in silicon}

Region 1 is a square array of round vias, region 2 is silicon. The pitch is $p=$ 10 $\mu$m and the via diameter $d=$ 5 $\mu$m. Silicon has $k_s=$ 130 W/(m\,K) (compiled value, Ioffe Institute, temperature not stated). The copper fill is given an assumed conductivity $k_v=$ 400 W/(m\,K). There is no liner. The effective values below belong to this model. The via fraction is $\varphi=\pi d^2/(4p^2)=$ 0.196.

\textbf{Upper bound.} Let $\langle\mathbf e\rangle=\hat{\mathbf x}$. By \eqref{eq:hill} the true field has $\langle k|\mathbf e|^2\rangle=k_{\rm eff}$. Adding a periodic gradient $\boldsymbol\eta$ adds $2\langle\mathbf q\cdot\boldsymbol\eta\rangle+\langle k|\boldsymbol\eta|^2\rangle$, whose first term vanishes. Each trial field thus gives an upper bound. Take
\begin{equation}
\mathbf e=\hat{\mathbf x}+\sum_{\mathbf g\ne0}\mathbf g\,c_{\mathbf g}\,e^{2\pi i\,\mathbf g\cdot\mathbf r/p},\qquad \mathbf g=(m,n),\quad |m|,|n|\le3 .
\end{equation}
Minimisation over $c_{\mathbf g}$ gives
\begin{equation}
U=\hat k_{0}-\mathbf w^{T}\mathsf M^{-1}\mathbf w,\qquad
w_{\mathbf g}=m\,\hat k_{\mathbf g},\qquad
M_{\mathbf g\mathbf g'}=\mathbf g\cdot\mathbf g'\,\hat k_{\mathbf g-\mathbf g'} .
\label{eq:U}
\end{equation}
The Fourier coefficients follow from integration over the disc:
\begin{equation}
\hat k_{\mathbf g}=k_s\delta_{\mathbf g0}+(k_v-k_s)\,\varphi\,\big[J_0(\zeta)+J_2(\zeta)\big],\qquad \zeta=\pi d|\mathbf g|/p ,
\end{equation}
with Bessel functions $J_0$, $J_2$.

\textbf{Duality supplies the lower bound.} Apply \eqref{eq:U} to the exchanged layer, silicon posts in metal, and use \eqref{eq:dual}:
\begin{equation}
\frac{k_vk_s}{U(k_s,k_v)}\le k_{\rm eff}(k_v,k_s)\le U(k_v,k_s).
\end{equation}
The exchanged bound is $U(k_s,k_v)=$ 329.3 W/(m\,K). The via layer therefore lies between 157.9 and 161.6 W/(m\,K), an interval narrower than a tenth of its upper end.

\textbf{Lower bound without duality.} Among divergence-free fluxes with mean $\hat{\mathbf x}$, the true one minimises $\langle|\mathbf q|^2/k\rangle$, and the minimum is $1/k_{\rm eff}$. The proof is the same with $\mathbf e$ and $\mathbf q$ interchanged. Trial fluxes $\hat{\mathbf x}+\sum\mathsf J\mathbf g\,c_{\mathbf g}e^{2\pi i\mathbf g\cdot\mathbf r/p}$ with the same $\mathbf g$ give 157.9 W/(m\,K), the value found through duality.

\textbf{Check of Route 2.} Write plane vectors as complex numbers $u_x+iu_y$. Then $\mathsf S$ is complex conjugation of the field followed by the multiplier $D_{\mathbf g}=(m+in)^2/(m^2+n^2)$, with $D_0=0$. For $\mathbf A=1$, inserting the conjugate of \eqref{eq:ls} into \eqref{eq:ls} gives
\begin{equation}
(1-D\,t\,\bar D\,t)\,a=(1-D\,t)\,1,\qquad B=\langle t\,a\rangle .
\end{equation}
Restricted to the same square set of $\mathbf g$, this is a finite matrix problem. The set is fourfold, so the parity argument applies to the matrices too. Through \eqref{eq:B} they return 159.7 W/(m\,K) for the vias and 325.6 W/(m\,K) for the exchanged layer. These are estimates from a truncated basis, and their product is $k_vk_s$.

\textbf{Self-dual vias.} Replace the round vias by square ones of side $p/\sqrt2$, with their diagonals along the array axes. Neighbours touch at their corners, and the layer is a checkerboard of metal and silicon. A shift by $(p/2,p/2)$ exchanges the two regions. Equation \eqref{eq:root} gives
\begin{equation}
k_{\rm eff}=\sqrt{k_vk_s},
\end{equation}
which is 228 W/(m\,K) for the assumed fill.